# Oxide-to-silicon etch selectivity for one ion energy and for two

A low-pressure argon/fluorocarbon plasma etches silicon dioxide that lies on silicon. A thin fluorocarbon film covers both materials, and ions arriving through it drive the etching. Let \(Y(E)\) be the mean number of silicon atoms removed by an ion of energy \(E\). For the oxide, one silicon atom stands for one SiO\(_2\) unit. The model is

\[
Y(E)=\begin{cases}A\left(\sqrt{E}-\sqrt{E_{\rm th}}\right), & E>E_{\rm th},\\ 0, & E\le E_{\rm th},\end{cases}
\]

with the same slope \(A\) for both materials and thresholds \(E_{\rm ox}=36\) eV and \(E_{\rm Si}=81\) eV. Energies are in eV throughout, so numbers such as \(\sqrt{36}=6\) carry the unit \(\sqrt{\rm eV}\).

Two ion beams of equal total flux are compared. In the first, every ion has 75 eV. In the second, half of the ions have 50 eV and half have 100 eV. The film, and therefore both thresholds, is held the same in the two cases. Unless a part says otherwise, nothing is etched without ions.

Where numbers are needed, take \(A=0.10\) atoms per ion per \(\sqrt{\rm eV}\), an ion current density of 1 mA/cm², and mass densities of 2.20 g/cm³ for oxide and 2.33 g/cm³ for silicon. These are rough round values.

## Part (a): what must be averaged

**Question.** Define the selectivity \(S\) for a beam with several ion energies. Show that \(A\) cancels, and decide whether one may average the selectivities of the separate energies.

**Answer.** Selectivity compares the amounts removed from two surfaces under the same beam. If a fraction \(w_i\) of the flux \(\Gamma\) has energy \(E_i\), and each ion acts independently, the number of atoms removed per area and time is \(\Gamma\sum_i w_iY(E_i)\). Hence

\[
S=\frac{\Gamma\sum_i w_iY_{\rm ox}(E_i)}{\Gamma\sum_i w_iY_{\rm Si}(E_i)}
=\frac{\langle Y_{\rm ox}\rangle}{\langle Y_{\rm Si}\rangle}.
\]

Each yield carries one factor \(A\), which can be taken out of both sums and cancels. This requires equal slopes; otherwise their ratio would remain as a factor.

The ratio of averages differs in general from the average of ratios. Where \(Y_{\rm Si}(E_i)>0\), one can write \(Y_{\rm ox}(E_i)=S_iY_{\rm Si}(E_i)\), so the separate selectivities \(S_i\) enter with weights \(w_iY_{\rm Si}(E_i)\), not \(w_i\). An energy that etches oxide but not silicon has no finite \(S_i\), yet it adds a finite amount to the numerator. The yields must therefore be averaged first.

## Part (b): the 75 eV beam

**Question.** Find both yields and the selectivity at 75 eV.

**Answer.** Since \(36<75<81\), the ions are above the oxide threshold and below the silicon threshold. With \(\sqrt{75}=5\sqrt3\),

\[
Y_{\rm ox}=A(5\sqrt3-6)=0.2660,\qquad Y_{\rm Si}=0 .
\]

The selectivity is unbounded in this model. That statement rests on a sharp threshold, a sharp ion energy and the absence of any other silicon loss. It means that the model contains no process that removes silicon at 75 eV; it does not predict infinite selectivity in a reactor. Part (f) shows how small additions make it finite.

## Part (c): the equal mixture

**Question.** Find the selectivity of the mixture, and compare it with that of 100 eV ions alone.

**Answer.** Both energies exceed 36 eV, so both contribute to oxide etching:

\[
\langle Y_{\rm ox}\rangle=\frac A2\left[(\sqrt{50}-6)+(10-6)\right]
=\frac A2\left(5\sqrt2-2\right).
\]

Numerically this is \((0.1071+0.4000)/2=0.2536\). Only the 100 eV ions exceed 81 eV:

\[
\langle Y_{\rm Si}\rangle=\frac A2\left[0+(10-9)\right]=\frac A2=0.0500 .
\]

Division gives

\[
\boxed{S=5\sqrt2-2\approx5.07}
\]

The mean energy of the mixture is \((50+100)/2=75\) eV, the same as in part (b), yet the selectivity has changed from unbounded to about 5. The mean ion energy does not determine it.

For 100 eV ions alone, \(S=(10-6)/(10-9)=4\). The mixture does better because its 50 eV ions remove oxide and no silicon. More generally, if a fraction \(f>0\) of the ions has 100 eV and the rest 50 eV,

\[
S(f)=\frac{4f+(1-f)(\sqrt{50}-6)}{f}
=4+\frac{1-f}{f}\left(\sqrt{50}-6\right).
\]

At \(f=1\) this returns 4, and at \(f=1/2\) it returns \(5\sqrt2-2\). At \(f=0.2\) it gives 8.28, although the mean energy is then 60 eV, so this is no longer a comparison at fixed mean. As \(f\to0\), \(S\) diverges because the silicon yield vanishes while the oxide yield stays finite.

As a test, two million ions were drawn at random from the equal mixture, each removing a random whole number of atoms with mean \(Y(E)\). The ratio of the atoms removed was 5.076, in agreement with the formula within the sampling error. The same number of 75 eV ions removed no silicon.

## Part (d): why equal mean energies give different selectivities

**Question.** Consider equal numbers of ions at \(75-d\) and \(75+d\), with \(0\le d\le25\). Separate the effect on the oxide from the effect on the silicon, and find how \(S\) depends on \(d\). Then decide where the mixture at \(d=25\) stands among all energy distributions that lie between 50 and 100 eV and have a mean of 75 eV.

**Answer.** *Oxide.* Both energies stay above 36 eV. Put \(E_0=75\) and \(x=d/E_0\). From

\[
\sqrt{1\pm x}=1\pm\frac x2-\frac{x^2}{8}\pm\frac{x^3}{16}-\dots,
\]

the odd terms cancel in the average, and

\[
\frac{\sqrt{E_0+d}+\sqrt{E_0-d}}2
=\sqrt{E_0}\left(1-\frac{x^2}{8}-\dots\right).
\]

The threshold term is unchanged, so the oxide yield falls by

\[
\Delta Y_{\rm ox}\simeq A\sqrt{E_0}\,\frac{d^2}{8E_0^2}
=\frac{A\,d^2}{8E_0^{3/2}} .
\]

For \(d=25\) this estimate is 0.0120, against an actual drop of 0.0125. The drop is 4.7 % of the yield at 75 eV. It reflects the concavity of the square root: the gain from the faster ion is smaller than the loss from the slower one.

*Silicon.* Nothing happens until the faster ions reach 81 eV, which requires \(d=6\) eV. For \(d>6\) eV the mean silicon yield is \(A(\sqrt{75+d}-9)/2\).

The qualitative change therefore comes from silicon. Had the oxide yield stayed at 0.2660 while silicon rose to 0.0500, the selectivity would have been 5.3 instead of 5.07. Had only the oxide yield changed, it would have remained unbounded.

*Dependence on \(d\).* For \(6<d\le25\),

\[
S(d)=\frac{\sqrt{75+d}+\sqrt{75-d}-12}{\sqrt{75+d}-9}
=1+\frac{\sqrt{75-d}-3}{\sqrt{75+d}-9}.
\]

The second form follows by subtracting the denominator from the numerator. Its fraction has a positive numerator that decreases with \(d\) and a positive denominator that increases, so \(S(d)\) falls steadily. It is 24.1 at \(d=10\) eV, 10.7 at 15 eV and 5.07 at 25 eV. Just above 6 eV it is very large, since the denominator starts from zero.

*All distributions between 50 and 100 eV.* Join the end points of each yield curve by a straight line, or chord. The oxide curve is concave on this interval and lies on or above its chord:

\[
Y_{\rm ox}(E)\ge Y_{\rm ox}(50)+\frac{E-50}{50}\left[Y_{\rm ox}(100)-Y_{\rm ox}(50)\right].
\]

The silicon curve lies on or below its chord, \(A(E-50)/50\). Up to 81 eV this is clear, because the yield is zero. Above 81 eV the slope of the yield is \(A/(2\sqrt E)\ge A/20\), which exceeds the chord's slope \(A/50\). The curve therefore approaches the common end point at 100 eV from below.

Now average both inequalities over a distribution with mean 75 eV. The factor \((E-50)/50\) averages to \(1/2\), so

\[
\langle Y_{\rm ox}\rangle\ge\frac{Y_{\rm ox}(50)+Y_{\rm ox}(100)}2,
\qquad
\langle Y_{\rm Si}\rangle\le\frac{Y_{\rm Si}(100)}2 .
\]

The right-hand sides are the yields of the equal mixture. Within this model, then, the mixture has the lowest selectivity of any distribution with this mean and this range.

## Part (e): thickness and overetch

**Question.** Convert the yields to etch rates. For the mixture, find the silicon lost when 100 nm of oxide is cleared and etching continues for a further 20 % of the clearing time.

**Answer.** If \(n\) is the number of silicon atoms per volume, removing \(\Gamma Y\) atoms per area and time lowers the surface at the rate

\[
R=\frac{\Gamma Y}{n},\qquad
\frac{R_{\rm ox}}{R_{\rm Si}}=S\,\frac{n_{\rm Si}}{n_{\rm ox}} .
\]

The mass densities, with molar masses of 60.084 g/mol for SiO\(_2\) and 28.086 g/mol for Si, give \(n_{\rm ox}=2.205\times10^{22}\) cm⁻³ and \(n_{\rm Si}=4.996\times10^{22}\) cm⁻³, a ratio of 2.27. For singly charged ions, \(\Gamma=J/e=6.242\times10^{15}\) cm⁻² s⁻¹. One cm/s is \(10^7\times60=6\times10^8\) nm/min, so for the mixture

\[
R_{\rm ox}=\frac{6.242\times10^{15}\times0.2536}{2.205\times10^{22}}\times6\times10^8
=43.1\ \text{nm/min},
\]

and likewise \(R_{\rm Si}=3.75\) nm/min. The 75 eV beam etches oxide at 45.2 nm/min, so its better selectivity is not bought with a lower oxide rate.

The thickness selectivity of the mixture is \(5.07\times2.27\approx11.5\). It exceeds the yield selectivity because silicon holds 2.27 times as many silicon atoms per volume as the oxide, so each removed atom represents less depth. If the equal slopes had been defined by removed volume per ion, this density factor would be absent and the thickness selectivity would be 5.07. A quoted selectivity must therefore say which ratio it means.

Clearing takes \(100/43.1=2.32\) min. The silicon loss is

\[
0.20\times2.32\ \text{min}\times3.75\ \text{nm/min}=1.74\ \text{nm}.
\]

This assumes that silicon etches at its steady rate as soon as it is exposed. The time needed for the film on silicon to settle is left out, and it can matter as much as the steady loss. The overetch delivers about \(1.7\times10^{17}\) ions/cm². If, as a trial, the silicon threshold rises exponentially from 36 to 81 eV over a dose of \(10^{16}\) to \(5\times10^{16}\) cm⁻², the mixture loses 2.0 to about 3 nm, and the 75 eV beam loses 0.3 to 1.7 nm instead of nothing.

## Part (f): what makes the 75 eV selectivity finite

**Question.** Estimate the effects of spontaneous fluorine etching, of a spread in ion energy and of uncertain thresholds. Treat each separately.

**Answer.** *Fluorine.* Suppose that 10 fluorine atoms arrive per ion and that each removes a silicon atom with probability 0.001. These are rough assumed values. They add \(10\times0.001=0.010\) to the silicon yield. If this adds to the ion-driven yield and the oxide is unaffected,

\[
S_{75}=\frac{0.2660}{0.010}=26.6,\qquad
S_{\rm mix}=\frac{0.2536}{0.0500+0.010}=4.23 .
\]

A background that is only a fifth of the mixture's silicon yield replaces an unbounded number by about 27. A film that keeps fluorine from the silicon would reduce this background.

*Energy spread.* Replace the sharp 75 eV line by a Gaussian with standard deviation \(\sigma=5\) eV. The silicon threshold lies \(6/5=1.2\) standard deviations above the mean, so some ions exceed it:

\[
\langle Y_{\rm Si}\rangle=\int_{81}^{\infty}
\frac{A(\sqrt E-9)}{\sigma\sqrt{2\pi}}\,
e^{-(E-75)^2/2\sigma^2}\,dE=0.0015 .
\]

The selectivity becomes about 170. For these inputs the spread matters less than the assumed fluorine background.

A sinusoidal energy, \(E=75+25\sin\varphi\) with \(\varphi\) uniformly distributed, is a smoother version of the mixture. A sinusoidal sheath voltage produces it only if the ions cross the sheath in a time short against the period. For a sheath like that of part (g) the crossing takes roughly 0.1 µs, so this needs a bias below a few MHz; at 13.56 MHz the same voltage swing gives a much narrower distribution. Take the sinusoidal distribution as given. It gives yields of 0.2598 and 0.0276, hence \(S=9.4\). This lies above 5.07, as the bound in part (d) requires. Replacing such a distribution by two lines at its end points would underestimate the selectivity by nearly half.

*Thresholds.* A different film thickness would change the energy that ions lose before they reach the material, and so the effective thresholds. Shifting \(E_{\rm th}\) in the yield formula represents this only roughly. Subtracting a loss change of \(\mp11\) eV from the ion energy instead gives 3.3 and 11.7 for the mixture if it acts on silicon alone, and 4.1 and 8.5 if it acts on both materials. For the mixture, with \(50<E_{\rm Si}<100\) and \(E_{\rm ox}<50\),

\[
S=\frac{\sqrt{50}+10-2\sqrt{E_{\rm ox}}}{10-\sqrt{E_{\rm Si}}}.
\]

Changing the silicon threshold alone to 70 eV gives 3.1, and to 92 eV gives 12.4. Changing the oxide threshold alone to 41 eV gives 4.3. These shifts are unequal, so the effects are better compared per eV. Differentiating \(\ln S\) shows that, for small shifts, \(S\) rises by a fraction \(1/[2\sqrt{E_{\rm Si}}(10-\sqrt{E_{\rm Si}})]=1/18\), or 5.6 %, per eV of silicon threshold. It falls by a fraction \(1/[\sqrt{E_{\rm ox}}(\sqrt{50}+10-2\sqrt{E_{\rm ox}})]=1/(6\times5.07)\), or 3.3 %, per eV of oxide threshold. The silicon threshold has the stronger effect here, because the denominator of \(S\) is a small difference between two similar numbers. With a silicon threshold of 70 eV, the 75 eV beam also etches silicon, and its selectivity is 9.1. The 75 eV result thus depends on a margin of only 6 eV.

## Part (g): collisions in the sheath

**Question.** The gas is at 10 mTorr and 300 K. The ions have mass \(M=40\) u and a charge-exchange cross section of about \(5\times10^{-15}\) cm². Estimate the probability of a collision in a 100 V sheath, and bound its effect on the selectivity. Assume that fast neutrals etch like ions of the same energy.

**Answer.** Take a steady sheath without electrons, which ions enter at negligible speed. Let \(V(x)\ge0\) be the potential drop from the sheath edge. Energy conservation gives \(v=\sqrt{2eV/M}\), and the ion charge density is \(J/v\). Because \(V\) is minus the potential, Poisson's equation reads

\[
V''=\frac{J}{\varepsilon_0v}=K V^{-1/2},\qquad
K=\frac{J}{\varepsilon_0}\sqrt{\frac{M}{2e}} .
\]

Multiply by \(V'\) and integrate, neglecting the field at the edge:

\[
\tfrac12V'^2=2KV^{1/2}\quad\Rightarrow\quad V'=2\sqrt K\,V^{1/4}.
\]

Separating variables gives \(\tfrac43V^{3/4}=2\sqrt K\,s\) for a sheath of thickness \(s\), so

\[
s^2=\frac{4V^{3/2}}{9K}
=\frac49\,\varepsilon_0\sqrt{\frac{2e}{M}}\,\frac{V^{3/2}}{J}.
\]

This is the Child law. In SI units \(J=10\) A/m², and \(s=0.93\) mm at 100 V. The mean free path is \(\lambda=k_BT/(p_g\sigma_c)=6.21\) mm, where \(p_g\) is the gas pressure and \(\sigma_c\) the cross section. The collision probability is

\[
p=1-e^{-s/\lambda}=1-e^{-0.93/6.21}\approx0.14 .
\]

In charge exchange, an ion that has gained energy \(a\) becomes a fast neutral, and the new ion gains the remaining \(b=E-a\). Together they etch no more than the original ion would. If at most one of them is above threshold, this follows because \(Y\) never decreases with energy. If both are above threshold, then \(\sqrt a+\sqrt b\le\sqrt{2E}\), and it is enough that

\[
\sqrt{2E}-2\sqrt{E_{\rm th}}\le\sqrt E-\sqrt{E_{\rm th}}
\quad\Longleftrightarrow\quad
(\sqrt2-1)\sqrt E\le\sqrt{E_{\rm th}} .
\]

For \(E\le100\) eV the left side is at most 4.2, while the right side is 6 or 9. Further collisions only divide the energy again, so the argument can be repeated.

At least a fraction \(1-p\) of the ions does not collide; if the 50 eV ions cross their own steady 50 V sheath at the same current, that sheath is thinner and the fraction larger. A time-varying rf sheath is not described by this model. For steady sheaths at the stated current, each mean yield lies between \(1-p\) and 1 times its collisionless value, and

\[
(1-p)S\le S_{\rm coll}\le\frac{S}{1-p},
\]

which is 4.4 to 5.9 for the mixture. These are bounds, not estimates of the shift, and their values depend on the Child thickness. If electrons are included and the ions enter at the Bohm speed, the 100 V sheath is about 1.1 to 1.9 mm thick for electron temperatures of 2 to 5 eV, for edge fields between \(k_BT_e/(e\lambda_D)\) and about a tenth of it, where \(\lambda_D\) is the Debye length at the edge. Then \(p\) is 0.16 to 0.27, and at the thick end the bounds widen to about 3.7 to 6.9. A weaker edge field gives a thicker sheath, without limit as the field goes to zero. For a field \(k_BT_e/(e\lambda)\) the thickness is 2.0 to 2.6 mm, and the bounds reach about 3.3 to 7.7. For the 75 eV beam, no product of a collision has more than 75 eV, so charge exchange cannot start silicon etching.

## Part (h): relation to a real process

**Question.** Which conclusions carry over to fluorocarbon etching of oxide on silicon, and which numbers need caution?

**Answer.** Ion energies of 50 to 100 eV suit gentle etching at low bias; etching deep, narrow contact holes uses much higher energies. For a single energy above 81 eV the model gives

\[
S=\frac{\sqrt E-6}{\sqrt E-9}=1+\frac3{\sqrt E-9},
\]

which tends to 1 at high energy, or to 2.27 as a thickness ratio. The model should not be extended that far without new yield data. The slope, current and pressure used here are rough values for a low-pressure plasma, and the thresholds are model parameters for one state of the film.

The assumptions most open to doubt are that the film is the same under both beams and that its effect is contained in a fixed threshold. In a real plasma its thickness depends on the material, the gas and the ion bombardment, and the model does not say how much of the gap between the thresholds comes from a thicker film on silicon. If the whole gap were an energy loss of 45 eV on silicon above a common 36 eV threshold, the onsets would be unchanged, but the silicon yield at 100 eV would be \(A(\sqrt{55}-6)\) and the mixture would give \(S=5.07/1.42=3.6\). The trial shifts of 11 eV in the silicon threshold moved the mixture's selectivity between 3.1 and 12.4, a wider range than the collision bounds evaluated in part (g), the widest of which is 3.3 to 7.7; taken as an energy loss on both materials, the same shifts gave only 4.1 to 8.5. For the 75 eV beam, the assumed fluorine background reduced the selectivity to 27, and the lower silicon threshold reduced it to 9.

What carries over is conditional: if the oxide and silicon thresholds are well separated and the silicon loss without ions is small compared with the oxide yield, a narrow energy distribution below the silicon threshold, by a margin that depends on its width, favours selectivity. For a Gaussian with the background of part (f), the best mean energy lies about 2, 8.5 and 15 eV below 81 eV for \(\sigma=1\), 5 and 10 eV; with a tenfold larger background the margin stays under 2 eV and no longer grows steadily with the width. At a fixed mean below 81 eV, concavity makes the sharp line best only among distributions that stay above 36 eV: with the same background, 9 % of the ions at 15 eV and 91 % at 81 eV give 27.3, against 26.6 for the 75 eV line. With a background yield \(b\), a single energy above 81 eV gives \(S=(\sqrt E-6)/(\sqrt E-9+b/A)\), which falls with energy only if \(b<3A\). A narrow line close to the oxide threshold is not favourable: with the fluorine background of part (f), a line at 40 eV gives \(S=3.2\), below the mixture's 4.23. The ion-driven silicon etch rate depends on how many ions exceed the silicon threshold and by how much, which the mean energy alone does not tell; the loss in an overetch also scales with the clearing time, and so with the oxide yield. A background adds to it: with that of part (f), the 75 eV line loses \(20/(26.6\times2.27)=0.33\) nm in the overetch of part (e). The numerical output below gives most of the values used; among the values it does not cover are the sheath with electrons, the sensitivities per eV, the energy-loss variants, the film transient, the ion crossing time and the background examples of this part.

## Computed results

```
Thresholds oxide, silicon: 36, 81 eV
Common slope A: 0.10 atoms/ion/sqrt(eV)
75 eV: oxide yield 0.2660, silicon yield 0.0000 per ion
75 eV: model selectivity inf (inf = unbounded)
50 eV: oxide yield 0.1071, silicon yield 0.0000 per ion
100 eV: oxide yield 0.4000, silicon yield 0.1000 per ion
100 eV alone: selectivity 4.000
Mixture: oxide yield 0.2536, silicon yield 0.0500 per ion
Mixture: yield selectivity 5.071
Ion-by-ion simulation, mixture selectivity: 5.076
Ion-by-ion simulation, silicon atoms removed at 75 eV: 0
Oxide yield drop, mixture vs 75 eV: 4.69 %
Oxide drop: actual 0.01247, estimate 0.01203 per ion
Largest half-spread with no silicon etching: 6.00 eV
Selectivity for lines at 75 +/- 10 eV: 24.06
Selectivity for lines at 75 +/- 15 eV: 10.75
Selectivity with fraction 0.2 at 100 eV: 8.284
Mass densities oxide, silicon: 2.20, 2.33 g/cm3 (inputs)
Number densities oxide, silicon: 2.205e+22, 4.996e+22 cm^-3
Density ratio silicon/oxide: 2.266
Ion flux at 1 mA/cm2: 6.242e+15 cm^-2 s^-1
75 eV: oxide rate 45.2 nm/min
Mixture: oxide rate 43.1, silicon rate 3.75 nm/min
Mixture: thickness selectivity 11.49
Time to clear 100 nm oxide, mixture: 2.32 min
Silicon loss in 20 % overetch, mixture: 1.74 nm
Fluorine background (10 F/ion x 0.001): 0.010 Si atoms/ion
Yield selectivity with background, 75 eV: 26.6
Yield selectivity with background, mixture: 4.23
Gaussian spread 5 eV about 75 eV: silicon yield 0.00154
Gaussian spread: yield selectivity 173
Sinusoidal 50-100 eV: yields 0.2598, 0.0276 per ion
Sinusoidal 50-100 eV: yield selectivity 9.41
Silicon threshold 70 eV: S at 75 eV 9.06, mixture 3.10
Silicon threshold 92 eV: mixture S 12.42
Oxide threshold 41 eV: mixture S 4.26
Gas: 10 mTorr, 300 K; cross section 5e-15 cm2; ion mass 40 u (inputs)
Sheath at 100 V: 0.93 mm; mean free path 6.21 mm
Collision probability at 100 V: 13.9 %
Mixture S bounds from collisions: 4.37 to 5.89
```
